# Spin densities and spin-orbit elements from one reduced triplet density: test program

```python
"""
Result under test, for pure-spin many-electron states:
 (a) the spin-density matrix of a multiplet of spin S scales as M/S;
 (b) <A S' M'| H_SO |B S M> = (-1)^m <S M;1 m|S' M'> W_(-m) / sqrt(2),
     m = M'-M, W_k = sum_pq h_k[p,q] R[p,q], for H_SO = sum_i h(i).s(i).
R is the reduced triplet transition density, defined by
     <A S' M'| T^m_pq |B S M> = <S M;1 m|S' M'> R[p,q],
T^1 = -a+_p,up a_q,dn ; T^0 = (a+_p,up a_q,up - a+_p,dn a_q,dn)/sqrt(2) ;
T^-1 = a+_p,dn a_q,up.  R is extracted from states of lowest |M|;
for equal integer spins the bra is the M'=1 state raised from M'=0.
Model: one s and three p orbitals (order s,x,y,z), energies in eV.
Direct side: explicit matrices in the space of all determinants.
"""
import numpy as np
from types import SimpleNamespace
from scipy import constants
from sympy import Rational
from sympy.physics.quantum.cg import CG

NORB = 4
U, J, ZETA = 4.0, 0.5, 0.1
FIELD = np.array([[-1.0, 0.20, 0.10, 0.30],
                  [0.20, 0.0, 0.15, 0.10],
                  [0.10, 0.15, 0.3, 0.25],
                  [0.30, 0.10, 0.25, 0.7]])

# spin-orbit matrices h_k = zeta * l_k in real orbitals
h = np.zeros((3, NORB, NORB), complex)
for k in range(3):
    i, j = (k + 1) % 3, (k + 2) % 3
    h[k, i + 1, j + 1] = -1j * ZETA
    h[k, j + 1, i + 1] = 1j * ZETA
assert np.allclose(h[0] @ h[1] - h[1] @ h[0], 1j * ZETA * h[2])
h_sph = {1: -(h[0] + 1j * h[1]) / np.sqrt(2), 0: h[2],
         -1: (h[0] - 1j * h[1]) / np.sqrt(2)}
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])

# annihilation operators for 8 spin orbitals (4 up, then 4 down)
lower, parity = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
annihilate = []
for mode in range(2 * NORB):
    op = np.eye(1)
    for site in range(2 * NORB):
        factor = parity if site < mode else lower if site == mode else np.eye(2)
        op = np.kron(op, factor)
    annihilate.append(op)
number = np.rint(sum(np.diag(c.T @ c) for c in annihilate)).astype(int)


def cg(S, M, m, Sp):
    """Closed form of <S M;1 m|Sp M+m>."""
    Mp = M + m
    if abs(Mp) > Sp or abs(M) > S or Sp < 0 or (S == 0 and Sp == 0):
        return 0.0
    if Sp == S + 1:
        if m == 0:
            return np.sqrt((S - Mp + 1) * (S + Mp + 1) / ((2*S + 1) * (S + 1)))
        x = m * Mp
        return np.sqrt((S + x) * (S + x + 1) / ((2*S + 1) * (2*S + 2)))
    if Sp == S:
        if m == 0:
            return Mp / np.sqrt(S * (S + 1))
        x = m * Mp
        return -m * np.sqrt((S + x) * (S - x + 1) / (2 * S * (S + 1)))
    if Sp == S - 1:
        if m == 0:
            return -np.sqrt((S - Mp) * (S + Mp) / (S * (2*S + 1)))
        x = m * Mp
        return np.sqrt((S - x) * (S - x + 1) / (2 * S * (2*S + 1)))
    return 0.0


def half(x):
    return Rational(int(round(2 * x)), 2)


for twoS in range(5):
    S = twoS / 2
    for Sp in (S - 1, S, S + 1):
        if Sp < 0:
            continue
        for M in np.arange(-S, S + 1):
            for m in (-1, 0, 1):
                if abs(M + m) <= Sp:
                    ref = CG(half(S), half(M), 1, m, half(Sp), half(M + m))
                    assert abs(float(ref.doit()) - cg(S, M, m, Sp)) < 1e-12


def build_sector(n):
    """All operators in the space of n electrons."""
    idx = np.where(number == n)[0]
    d = len(idx)
    X = np.array([[(a.T @ b)[np.ix_(idx, idx)] for b in annihilate]
                  for a in annihilate]).reshape(2, NORB, 2, NORB, d, d)
    uu, dd, ud, du = X[0, :, 0], X[1, :, 1], X[0, :, 1], X[1, :, 0]
    E = uu + dd
    sp = np.einsum('ppij->ij', ud)
    sz = np.einsum('ppij->ij', uu - dd) / 2
    S2 = sp.T @ sp + sz @ sz + sz
    H = np.einsum('pq,pqij->ij', FIELD, E)
    for p in range(NORB):
        H = H + 0.5 * U * (E[p, p] @ E[p, p] - E[p, p])
        for q in range(NORB):
            if q != p:
                H = H + 0.5 * (U - 2 * J) * E[p, p] @ E[q, q]
                H = H + 0.5 * J * E[p, q] @ E[p, q]
                H = H + 0.5 * J * (E[p, q] @ E[q, p] - E[p, p])
    hso = np.einsum('kpq,kst,sptqij->ij', h, pauli / 2, X, optimize=True)
    T = {1: -ud, 0: (uu - dd) / np.sqrt(2), -1: du}
    return SimpleNamespace(n=n, d=d, E=E, sp=sp, sz=sz, S2=S2, H=H, hso=hso,
                           T=T, D=uu - dd, ud=ud)


def density(operators, bra, ket):
    return (operators @ ket) @ bra


def build_multiplets(sec):
    """Diagonalize only at the lowest |M|, then use ladder operators."""
    m0 = (sec.n % 2) / 2
    idx = np.where(abs(np.diag(sec.sz) - m0) < 1e-9)[0]
    vecs = np.linalg.eigh((sec.H + 100 * sec.S2)[np.ix_(idx, idx)])[1]
    result = []
    for col in vecs.T:
        v = np.zeros(sec.d)
        v[idx] = col * np.sign(col[np.argmax(abs(col))])
        s2 = v @ sec.S2 @ v
        S = round(np.sqrt(1 + 4 * s2) - 1) / 2
        assert abs(s2 - S * (S + 1)) < 1e-9
        comp = {m0: v}
        M = m0
        while M < S:
            comp[M + 1] = sec.sp @ comp[M] / np.sqrt(S*(S + 1) - M*(M + 1))
            M += 1
        M = m0
        while M > -S:
            comp[M - 1] = sec.sp.T @ comp[M] / np.sqrt(S*(S + 1) - M*(M - 1))
            M -= 1
        result.append(SimpleNamespace(S=S, E=v @ sec.H @ v, v=comp))
    return sorted(result, key=lambda a: a.E)


def reduced(sec, A, B):
    """Reduced triplet density from the components of lowest |M|;
    for equal integer spins the bra has M'=1 and the ket M=0."""
    if abs(A.S - B.S) > 1 or A.S + B.S == 0:
        return np.zeros((NORB, NORB))
    m0 = (sec.n % 2) / 2
    m = 1 if (A.S == B.S and m0 == 0) else 0
    return density(sec.T[m], A.v[m0 + m], B.v[m0]) / cg(B.S, m0, m, A.S)


def predicted(R, Sp, Mp, S, M):
    m = int(round(Mp - M))
    if abs(m) > 1:
        return 0j
    return (-1)**m * cg(S, M, m, Sp) * np.sum(h_sph[-m] * R) / np.sqrt(2)


def predicted_block(R, A, B):
    return np.array([[predicted(R, A.S, Mp, B.S, M)
                      for M in np.arange(B.S, -B.S - 1, -1)]
                     for Mp in np.arange(A.S, -A.S - 1, -1)])


def direct_block(sec, A, B):
    left = np.array([A.v[M] for M in np.arange(A.S, -A.S - 1, -1)])
    right = np.array([B.v[M] for M in np.arange(B.S, -B.S - 1, -1)])
    return left @ sec.hso @ right.T


def lowest_spin_density(sec, S, M):
    """Separate diagonalization at this M; no ladder operator is used."""
    idx = np.where(abs(np.diag(sec.sz) - M) < 1e-9)[0]
    off = sec.S2 - S * (S + 1) * np.eye(sec.d)
    w, vec = np.linalg.eigh((sec.H + 100 * off @ off)[np.ix_(idx, idx)])
    assert w[1] - w[0] > 1e-5
    v = np.zeros(sec.d)
    v[idx] = vec[:, 0]
    return density(sec.D, v, v)


sectors, multiplets, errors, spectrum_errors = {}, {}, {}, {}
for n in (3, 4):
    sec = sectors[n] = build_sector(n)
    assert np.allclose(sec.H @ sec.sp, sec.sp @ sec.H, atol=1e-10)
    for m in (-1, 0, 1):
        for sign, ladder in ((1, sec.sp), (-1, sec.sp.T)):
            comm = ladder @ sec.T[m] - sec.T[m] @ ladder
            target = (np.sqrt(2 - m * (m + sign)) * sec.T[m + sign]
                      if abs(m + sign) <= 1 else 0 * comm)
            assert np.allclose(comm, target)
    mults = multiplets[n] = build_multiplets(sec)
    assert sum(int(2 * a.S + 1) for a in mults) == sec.d
    # every spin-orbit element between every pair of multiplets
    rows, err = [], 0.0
    for A in mults:
        row = []
        for B in mults:
            block = predicted_block(reduced(sec, A, B), A, B)
            err = max(err, np.max(abs(block - direct_block(sec, A, B))))
            row.append(block)
        rows.append(np.hstack(row))
    errors[n] = err
    assert err < 1e-10
    levels = np.concatenate([[a.E] * int(2 * a.S + 1) for a in mults])
    from_reduced = np.linalg.eigvalsh(np.diag(levels) + np.vstack(rows))
    from_determinants = np.linalg.eigvalsh(sec.H + sec.hso)
    spectrum_errors[n] = np.max(abs(from_reduced - from_determinants))
    assert spectrum_errors[n] < 1e-9

# spin densities at each M from separate diagonalizations
spin_density = {}
for n, S in ((3, 1.5), (4, 1.0)):
    for M in np.arange(S, -S - 1, -1):
        spin_density[n, M] = lowest_spin_density(sectors[n], S, M)
        assert np.allclose(spin_density[n, M], M / S * spin_density[n, S],
                           atol=1e-8)

sec, mults = sectors[4], multiplets[4]
quintet = [a for a in mults if a.S == 2][0]
trip1, trip2 = [a for a in mults if a.S == 1][:2]
singlet = [a for a in mults if a.S == 0][0]
assert trip2.E - trip1.E > 1e-5

# equal spins: M=0 spin density is blind, spin-flip density is not
R_tt = reduced(sec, trip2, trip1)
blind = np.max(abs(density(sec.T[0], trip2.v[0], trip1.v[0])))
assert blind < 1e-11 and np.max(abs(R_tt)) > 1e-3
R_top = density(sec.T[0], trip2.v[1], trip1.v[1]) * np.sqrt(2)
assert np.allclose(R_tt, R_top, atol=1e-10)
flip = np.sqrt(2) * density(sec.ud, trip2.v[1], trip1.v[0])
assert np.allclose(flip, R_top, atol=1e-10)
W_tt = np.einsum('kpq,pq->k', h, R_tt)
spin_one = np.array([[[0, 1, 0], [1, 0, 1], [0, 1, 0]],
                     [[0, -1j, 0], [1j, 0, -1j], [0, 1j, 0]],
                     [[np.sqrt(2), 0, 0], [0, 0, 0], [0, 0, -np.sqrt(2)]]])
spin_one = spin_one / np.sqrt(2)
block_tt = direct_block(sec, trip2, trip1)
assert np.allclose(np.einsum('k,kij->ij', W_tt, spin_one) / 2, block_tt,
                   atol=1e-10)

# reversal of bra and ket; vanishing first-order block of a real multiplet
R_qt = reduced(sec, quintet, trip1)
assert np.allclose(reduced(sec, trip1, quintet).T, -np.sqrt(5 / 3) * R_qt,
                   atol=1e-10)
assert np.max(abs(direct_block(sec, trip1, trip1))) < 1e-10

# an equal singlet-triplet mixture at M=0 does have a spin density here
R_ts = reduced(sec, trip1, singlet)
mixed = (trip1.v[0] + singlet.v[0]) / np.sqrt(2)
mixed_density = np.diag(density(sec.D, mixed, mixed))
assert np.allclose(mixed_density, np.sqrt(2) * np.diag(R_ts), atol=1e-10)
assert np.max(abs(mixed_density)) > 1e-3

# a two-body rank-one operator has the same M dependence
two_body = {m: sec.T[m][1, 2] @ sec.E[3, 0] for m in (-1, 0, 1)}
constant = trip2.v[1] @ two_body[0] @ trip1.v[1] / cg(1, 1, 0, 1)
for M in (-1, 0, 1):
    for m in (-1, 0, 1):
        if abs(M + m) <= 1:
            value = trip2.v[M + m] @ two_body[m] @ trip1.v[M]
            assert abs(value - constant * cg(1, M, m, 1)) < 1e-10

# total strength between two multiplets
pairs = {'T2-T1': (trip2, trip1, R_tt), 'Q-T1': (quintet, trip1, R_qt),
         'T1-S1': (trip1, singlet, R_ts)}
strength, vectors = {}, {}
for name, (A, B, R) in pairs.items():
    W = vectors[name] = np.einsum('kpq,pq->k', h, R)
    strength[name] = np.sqrt((2 * A.S + 1) / 6 * np.sum(abs(W)**2))
    direct = np.linalg.norm(direct_block(sec, A, B))
    assert abs(direct - strength[name]) < 1e-10


def show(z):
    z = complex(z)
    return f"{round(z.real, 6) + 0.0:.6f} {round(z.imag, 6) + 0.0:+.6f}i"


def show_list(values, digits=5):
    return ' '.join(f"{round(float(x), digits) + 0.0:.{digits}f}"
                    for x in values)


print(f"U = {U} eV, J = {J} eV, zeta = {ZETA} eV")
print("orbital energies s,x,y,z (eV):", show_list(np.diag(FIELD), 2))
print("mixings sx,sy,sz,xy,xz,yz (eV):",
      show_list(FIELD[np.triu_indices(4, 1)], 2))
for n in (3, 4):
    counts = {S: sum(a.S == S for a in multiplets[n])
              for S in sorted({a.S for a in multiplets[n]})}
    print(f"{n} electrons: {sectors[n].d} states; multiplets per S: {counts}")
print("Spin populations s,x,y,z (electrons), lowest quartet, 3 electrons")
for M in (1.5, 0.5, -0.5, -1.5):
    print(f"  M = {M:+.1f}:", show_list(np.diag(spin_density[3, M])))
print("Spin populations s,x,y,z (electrons), lowest triplet, 4 electrons")
for M in (1.0, 0.0, -1.0):
    print(f"  M = {M:+.1f}:", show_list(np.diag(spin_density[4, M])))
print("Four-electron levels without spin-orbit coupling (eV)")
for name, a in (('Q', quintet), ('T1', trip1), ('T2', trip2), ('S1', singlet)):
    print(f"  {name}: {a.E:.5f}")
print(f"T2-T1, M=0 to M=0: largest |T^0 density| = {blind:.1e}")
print("Reduced density R(T2,T1), rows s,x,y,z (dimensionless)")
for row in R_tt:
    print("  ", show_list(row))
for name, W in vectors.items():
    print(f"Im W_x,W_y,W_z for {name} (eV):", show_list(W.imag, 6))
print("Elements (eV): from R | direct")
for name, Mp, M in (('T2-T1', 1, 1), ('T2-T1', 0, 0), ('T2-T1', 1, 0),
                    ('T2-T1', 0, 1), ('T2-T1', -1, 0), ('Q-T1', 2, 1),
                    ('Q-T1', 1, 1), ('Q-T1', 0, 0), ('T1-S1', 1, 0),
                    ('T1-S1', 0, 0)):
    A, B, R = pairs[name]
    value = predicted(R, A.S, Mp, B.S, M)
    direct = A.v[Mp] @ sec.hso @ B.v[M]
    print(f"  {name} M'={Mp:+d} M={M:+d}: {show(value)} | {show(direct)}")
to_wavenumber = constants.e / (constants.h * constants.c) / 100
for name, value in strength.items():
    print(f"Root-sum-square coupling {name}: {value:.6f} eV"
          f" = {value * to_wavenumber:.2f} cm^-1")
print("Spin populations of equal S1/T1 mixture, M=0 (electrons):",
      show_list(mixed_density))
for n in (3, 4):
    print(f"{n} electrons: max error, elements {errors[n]:.1e} eV,"
          f" spectrum {spectrum_errors[n]:.1e} eV")
print("every check passed")
```

Running it gives:

```
U = 4.0 eV, J = 0.5 eV, zeta = 0.1 eV
orbital energies s,x,y,z (eV): -1.00 0.00 0.30 0.70
mixings sx,sy,sz,xy,xz,yz (eV): 0.20 0.10 0.30 0.15 0.10 0.25
3 electrons: 56 states; multiplets per S: {0.5: 20, 1.5: 4}
4 electrons: 70 states; multiplets per S: {0.0: 20, 1.0: 15, 2.0: 1}
Spin populations s,x,y,z (electrons), lowest quartet, 3 electrons
  M = +1.5: 0.96796 0.95813 0.81407 0.25984
  M = +0.5: 0.32265 0.31938 0.27136 0.08661
  M = -0.5: -0.32265 -0.31938 -0.27136 -0.08661
  M = -1.5: -0.96796 -0.95813 -0.81407 -0.25984
Spin populations s,x,y,z (electrons), lowest triplet, 4 electrons
  M = +1.0: 0.01794 0.93171 0.81342 0.23693
  M = +0.0: 0.00000 0.00000 0.00000 0.00000
  M = -1.0: -0.01794 -0.93171 -0.81342 -0.23693
Four-electron levels without spin-orbit coupling (eV)
  Q: 15.00000
  T1: 15.44422
  T2: 16.11109
  S1: 16.35886
T2-T1, M=0 to M=0: largest |T^0 density| = 3.7e-16
Reduced density R(T2,T1), rows s,x,y,z (dimensionless)
   -0.00047 -0.05961 -0.14062 0.08468
   -0.00190 -0.06969 -0.16403 0.09028
   -0.00434 -0.14726 -0.34649 0.18859
   -0.00026 -0.28422 -0.67108 0.41665
Im W_x,W_y,W_z for T2-T1 (eV): -0.085968 0.037450 0.001677
Im W_x,W_y,W_z for Q-T1 (eV): -0.003769 -0.009472 0.005644
Im W_x,W_y,W_z for T1-S1 (eV): -0.010171 -0.018907 -0.038524
Elements (eV): from R | direct
  T2-T1 M'=+1 M=+1: 0.000000 +0.000838i | 0.000000 +0.000838i
  T2-T1 M'=+0 M=+0: 0.000000 +0.000000i | 0.000000 +0.000000i
  T2-T1 M'=+1 M=+0: 0.013241 -0.030394i | 0.013241 -0.030394i
  T2-T1 M'=+0 M=+1: -0.013241 -0.030394i | -0.013241 -0.030394i
  T2-T1 M'=-1 M=+0: -0.013241 -0.030394i | -0.013241 -0.030394i
  Q-T1 M'=+2 M=+1: 0.004736 +0.001884i | 0.004736 +0.001884i
  Q-T1 M'=+1 M=+1: 0.000000 +0.002822i | 0.000000 +0.002822i
  Q-T1 M'=+0 M=+0: 0.000000 +0.003259i | 0.000000 +0.003259i
  T1-S1 M'=+1 M=+0: 0.009453 +0.005085i | 0.009453 +0.005085i
  T1-S1 M'=+0 M=+0: 0.000000 -0.027240i | 0.000000 -0.027240i
Root-sum-square coupling T2-T1: 0.066316 eV = 534.88 cm^-1
Root-sum-square coupling Q-T1: 0.010637 eV = 85.80 cm^-1
Root-sum-square coupling T1-S1: 0.031185 eV = 251.52 cm^-1
Spin populations of equal S1/T1 mixture, M=0 (electrons): -0.00066 -0.58025 0.61640 -0.03549
3 electrons: max error, elements 5.6e-17 eV, spectrum 2.7e-14 eV
4 electrons: max error, elements 7.2e-17 eV, spectrum 5.0e-14 eV
every check passed
```
